# Resonances of a Quantum Well in a Uniform Field from Airy Matching: a program that tests the result

```python
"""Resonances of a finite square well in a uniform field.

Result under test: H = p^2/2m - V0*theta(a-|x|) - F*x has a resonance
E = Er - i*Gamma/2, found by matching to the outgoing wave Bi + i*Ai, and
for F -> 0
  Gamma -> kappa^2 k^2 exp(2 kappa a)/(m k0^2 (1+kappa a))
           * exp(-2 kappa^3/(3 m F)).
Symbols: m mass, V0 depth, a half width, F force, kappa decay constant and
k well wavenumber of the zero-field ground level, k0^2 = 2 m V0.
All internal quantities are in atomic units.
"""
import numpy as np
from numpy.polynomial import legendre
from mpmath import mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvals
from scipy.optimize import brentq
from scipy.special import airy

mp.dps = 125
unit = const.physical_constants
EV = unit["Hartree energy in eV"][0]
ANG = unit["Bohr radius"][0] * 1e10
SECOND = unit["atomic unit of time"][0]
MVCM = unit["atomic unit of electric field"][0] / 1e8

mass = 0.1
depth = 0.2 / EV
a = 30.0 / ANG


def airy_mp(z):
    return (mp.airyai(z), mp.airyai(z, derivative=1),
            mp.airybi(z), mp.airybi(z, derivative=1))


def beta_of(force):
    return (2 * mass * force) ** (1 / 3)


def argument(x, well_depth, energy, force):
    return -beta_of(force) * (x + (energy + well_depth) / force)


def connect(value, slope, functions):
    """Coefficients of Ai and Bi from value and slope, by the Wronskian."""
    ai, dai, bi, dbi = functions
    return (np.pi * (value * dbi - slope * bi),
            np.pi * (slope * ai - value * dai))


def coefficients(energy, force, functions=airy):
    """Ai, Bi coefficients in the well and on the right; left wave is Ai."""
    left = functions(argument(-a, 0.0, energy, force))
    well = connect(left[0], left[1],
                   functions(argument(-a, depth, energy, force)))
    f = functions(argument(a, depth, energy, force))
    value = well[0] * f[0] + well[1] * f[2]
    slope = well[0] * f[1] + well[1] * f[3]
    right = connect(value, slope,
                    functions(argument(a, 0.0, energy, force)))
    return well, right


def mismatch(energy, force):
    _, (c_ai, c_bi) = coefficients(energy, force, airy_mp)
    return c_ai - mp.mpc(0, 1) * c_bi


def find_resonance(force, guess):
    """Complex secant iteration for the outgoing-wave condition."""
    e0, e1 = guess, guess * (1 + mp.mpf("1e-5"))
    f0, f1 = mismatch(e0, force), mismatch(e1, force)
    for _ in range(60):
        e2 = e1 - f1 * (e1 - e0) / (f1 - f0)
        if abs(e2 - e1) < mp.mpf(10) ** (-108) * abs(e2):
            return e2
        e0, f0, e1 = e1, f1, e2
        f1 = mismatch(e1, force)
    raise RuntimeError("secant iteration did not converge")


def gauss(lo, hi, n):
    x, w = legendre.leggauss(n)
    return lo + (x + 1) * (hi - lo) / 2, w * (hi - lo) / 2


def wave(x, well_depth, pair, energy, force):
    f = airy(argument(x, well_depth, energy, force))
    return pair[0] * f[0] + pair[1] * f[2]


# Zero-field ground level
k0 = np.sqrt(2 * mass * depth)
k = brentq(lambda q: q * np.sin(q * a)
           - np.sqrt(k0**2 - q**2) * np.cos(q * a),
           1e-9, min(k0, np.pi / (2 * a)) * (1 - 1e-12), xtol=1e-16)
kappa = np.sqrt(k0**2 - k**2)
binding = kappa**2 / (2 * mass)
edge_density = kappa * k**2 / (k0**2 * (1 + kappa * a))


def bound_shape(x):
    """Even zero-field state, scaled to 1 at the well edges."""
    inside = np.cos(k * x) / np.cos(k * a)
    return np.where(abs(x) < a, inside, np.exp(-kappa * (abs(x) - a)))


norm = (quad(lambda x: float(bound_shape(x))**2, -a, a)[0]
        + 2 * quad(lambda x: float(bound_shape(x))**2, a, a + 30 / kappa)[0])
assert abs(edge_density * norm - 1) < 1e-7

# The chosen Airy combination is an outgoing wave far to the right
z_far = -40.0
f = airy(z_far)
phase = 2 * abs(z_far)**1.5 / 3 + np.pi / 4
outgoing = np.exp(1j * phase) / (np.sqrt(np.pi) * abs(z_far)**0.25)
assert abs((f[2] + 1j * f[0]) / outgoing - 1) < 1e-3

# Resonances followed from weak to strong field
fields = [0.00625, 0.0125, 0.025, 0.05, 0.1, 0.2]
slope_limit = 2 * kappa**3 / (3 * mass)
prefactor = edge_density * kappa / mass * np.exp(2 * kappa * a)
level, width, limit = {}, {}, {}
root = mp.mpf(-binding)
for field in fields:
    force = field / MVCM
    root = find_resonance(force, root)
    level[field] = float(mp.re(root))
    width[field] = float(-2 * mp.im(root))
    limit[field] = prefactor * np.exp(-slope_limit / force)
    assert width[field] > 0
ratio = {q: width[q] / limit[q] for q in fields}

# Weak-field limit, its linear error, the exponential slope, Stark shift
w1, w2 = fields[0], fields[1]
extrapolated = 2 * ratio[w1] - ratio[w2]
assert abs(extrapolated - 1) < 3e-3   # error left is quadratic in field
halving = (ratio[w1] - 1) / (ratio[w2] - 1)
assert 0.4 < halving < 0.6            # next order shifts it from 1/2
slope = (np.log(width[w2] / width[w1])
         / (MVCM / w1 - MVCM / w2))
assert abs(slope / slope_limit - 1) < 1e-3
stark_ratio = (level[w2] + binding) / (level[w1] + binding)
assert abs(stark_ratio / 4 - 1) < 0.01


def scaled_energy(force, n, angle=0.6):
    """Exterior complex scaling with n-point Lobatto spectral elements."""
    c = [0] * (n - 1) + [1]
    inner = legendre.legroots(legendre.legder(c))
    nodes = np.concatenate(([-1.0], np.sort(inner.real), [1.0]))
    p = legendre.legval(nodes, c)
    weights = 2 / (n * (n - 1) * p**2)
    gap = nodes[:, None] - nodes
    np.fill_diagonal(gap, 1.0)
    deriv = p[:, None] / (p * gap)
    np.fill_diagonal(deriv, 0.0)
    deriv[0, 0], deriv[-1, -1] = -n * (n - 1) / 4, n * (n - 1) / 4
    n_left, n_right = 5, 15
    count = n_left + 1 + n_right
    size = count * (n - 1) + 1
    ham = np.zeros((size, size), complex)
    overlap = np.zeros(size, complex)
    position = -a - 2 * a * n_left + 0j
    for i in range(count):
        half = a * (np.exp(1j * angle) if i > n_left else 1.0)
        x = position + (nodes + 1) * half
        potential = -(depth if i == n_left else 0.0) - force * x
        s = slice(i * (n - 1), i * (n - 1) + n)
        ham[s, s] += (deriv.T * weights) @ deriv / (2 * mass * half)
        ham[s, s] += np.diag(weights * half * potential)
        overlap[s] += weights * half
        position += 2 * half
    values = eigvals(ham[1:-1, 1:-1] / overlap[1:-1, None])
    return values[np.argmin(abs(values + binding))]


scaled, mesh_shift = {}, {}
for field in (0.1, 0.2):
    coarse = scaled_energy(field / MVCM, 10)
    scaled[field] = scaled_energy(field / MVCM, 14)
    mesh_shift[field] = abs(scaled[field] - coarse)
    difference = abs(scaled[field] - level[field] + 0.5j * width[field])
    assert difference * EV < 1e-9
    assert difference < 1e-3 * width[field]

# Flux identity: width = outward flux / probability to the left
strong = 0.2
force = strong / MVCM
energy = level[strong] - 0.5j * width[strong]
well, right = coefficients(energy, force)
flux_widths = []
for end in (a + 50 / ANG, a + 200 / ANG):
    content = 0.0
    for lo, hi, v, pair in ((-a - 300 / ANG, -a, 0.0, (1.0, 0.0)),
                            (-a, a, depth, well), (a, end, 0.0, right)):
        x, w = gauss(lo, hi, 60)
        content += np.sum(w * abs(wave(x, v, pair, energy, force))**2)
    f = airy(argument(end, 0.0, energy, force))
    psi = right[0] * f[0] + right[1] * f[2]
    dpsi = -beta_of(force) * (right[0] * f[1] + right[1] * f[3])
    flux_widths.append((np.conj(psi) * dpsi).imag / mass / content)
assert np.allclose(flux_widths, width[strong], rtol=1e-6, atol=0)

# Decay in time from real-energy, energy-normalized states only
step = width[strong] / 5
energies = level[strong] + np.arange(-0.35 / EV, 0.35 / EV, step)[:, None]
well, right = coefficients(energies, force)
projection = np.zeros(len(energies))
for lo, hi, v, pair, n in (
        (-a - 300 / ANG, -a, 0.0, (1.0, 0.0), 40),
        (-a, a, depth, well, 24),
        (a, a + 350 / ANG, 0.0, right, 60)):
    x, w = gauss(lo, hi, n)
    phi = np.sqrt(edge_density) * bound_shape(x)
    projection += np.sum(w * phi * wave(x, v, pair, energies, force), axis=1)
density = (beta_of(force)**2 / force * projection**2
           / (right[0]**2 + right[1]**2)[:, 0])
total_weight = density.sum() * step
assert abs(total_weight - 1) < 0.01   # finite energy window


def survival(time):
    amplitude = np.sum(density * np.exp(-1j * energies[:, 0] * time)) * step
    return abs(amplitude)**2


t1, t2 = 2 / width[strong], 4 / width[strong]
decay_width = np.log(survival(t1) / survival(t2)) / (t2 - t1)
assert abs(decay_width / width[strong] - 1) < 1e-3

# Sizes of neglected effects at the operating field
operating = 0.1
force = operating / MVCM


def exponent(bound, pull):
    return 4 * np.sqrt(2 * mass) / (3 * pull) * (bound - pull * a)**1.5


def two_band(gap_well, gap_barrier, pull):
    """Level and barrier exponent with mass proportional to E - Ev."""
    def masses(kinetic):
        return (mass * (gap_well + kinetic) / gap_well,
                mass * (gap_barrier - depth + kinetic) / gap_well)

    def match(kinetic):
        m_well, m_bar = masses(kinetic)
        q = np.sqrt(2 * m_well * kinetic)
        decay = np.sqrt(2 * m_bar * (depth - kinetic))
        return (q * m_bar * np.sin(q * a)
                - decay * m_well * np.cos(q * a))

    top = min(depth, 0.9 * np.pi**2 / (8 * mass * a**2))
    bound = depth - brentq(match, 1e-9, top, xtol=1e-15)
    action = quad(lambda e: np.sqrt(
        2 * mass * (gap_barrier - e) / gap_well * e), 0, bound - pull * a)[0]
    return bound, 2 * action / pull


gap_well, gap_barrier = 1.5 / EV, 1.8 / EV
check = two_band(1e8, 1e8, force)
assert abs(check[0] / binding - 1) < 1e-6
assert abs(check[1] / exponent(binding, force) - 1) < 1e-6
bound_2b, exponent_2b = two_band(gap_well, gap_barrier, force)
factor_2b = np.exp(exponent(binding, force) - exponent_2b)


def thermal_rate(temperature):
    kt = const.k * temperature / const.e / EV
    return (np.sqrt(kt / (2 * np.pi * mass)) / (2 * a)
            * np.exp(-(binding - force * a) / kt) / SECOND)


permittivity, hole_mass = 10.0, 0.5
reduced = mass * hole_mass / (mass + hole_mass)
pair_energy = reduced / (2 * permittivity**2)
factor_hole = np.exp(exponent(binding, force)
                     - exponent(binding + pair_energy, force))
sheet = 1e10
field_step = (const.e * sheet * 1e4
              / (const.epsilon_0 * permittivity) / 1e8)
factor_sheet = np.exp(exponent(binding, force)
                      - exponent(binding, force + field_step / MVCM))
zener = 2 / force * quad(lambda e: np.sqrt(
    2 * mass * e * (1 - e / gap_well)), 0, gap_well)[0]
zener_closed = np.pi * np.sqrt(2 * mass) * gap_well**1.5 / (4 * force)
assert abs(zener / zener_closed - 1) < 1e-6

print(f"mass {mass:.2f} electron masses")
print(f"well depth {depth*EV:.3f} eV, width {2*a*ANG:.1f} angstrom")
print(f"zero-field level {-binding*EV:.6f} eV")
print(f"k {k/ANG:.6f}, kappa {kappa/ANG:.6f} 1/angstrom")
print(f"edge density N^2 {edge_density/ANG:.6f} 1/angstrom")
print(f"limit prefactor {prefactor*EV:.5f} eV")
print(f"limit exponent times field {slope_limit*MVCM:.5f} MV/cm")
print("field MV/cm | Er eV | Gamma eV | limit eV | ratio")
for q in fields:
    print(f"{q:.5f} | {level[q]*EV:.7f} | {width[q]*EV:.5e} | "
          f"{limit[q]*EV:.5e} | {ratio[q]:.5f}")
print(f"ratio extrapolated to zero field {extrapolated:.6f}")
print(f"error ratio on halving field {halving:.4f}")
print(f"fitted slope / limiting slope {slope/slope_limit:.6f}")
print(f"Stark shift ratio on doubling field {stark_ratio:.5f}")
for q in (0.1, 0.2):
    print(f"complex scaling at {q:.1f} MV/cm:")
    print(f"  Er {scaled[q].real*EV:.7f} eV, "
          f"Gamma {-2*scaled[q].imag*EV:.5e} eV")
    print(f"  mesh shift, 10 to 14 nodes {mesh_shift[q]*EV:.1e} eV")
print(f"Gamma from flux at 0.2 MV/cm {flux_widths[0]*EV:.5e} eV")
print(f"Gamma from time decay, same {decay_width*EV:.5e} eV")
print(f"spectral weight in window {total_weight:.5f}")
print(f"operating field {operating:.2f} MV/cm")
print(f"escape rate {width[operating]/SECOND:.4e} 1/s")
print(f"lifetime {SECOND/width[operating]*1e9:.4f} ns")
print(f"outer turning point {-level[operating]/force*ANG:.1f} angstrom")
print(f"barrier exponent 2S {exponent(binding, force):.3f}")
print(f"rough gaps {gap_well*EV:.1f} and {gap_barrier*EV:.1f} eV")
print(f"two-band level {-bound_2b*EV:.5f} eV, 2S {exponent_2b:.3f}")
print(f"two-band exponential rate factor {factor_2b:.3f}")
for temperature in (77, 300):
    print(f"classical emission over the barrier at {temperature} K "
          f"{thermal_rate(temperature):.2e} 1/s")
print(f"rough permittivity {permittivity:.0f}, hole mass {hole_mass:.1f}")
print(f"hole as bulk-Rydberg level shift {pair_energy*EV:.4f} eV, "
      f"rate factor {factor_hole:.3f}")
print(f"sheet density {sheet:.0e} 1/cm2")
print(f"sheet field {field_step:.5f} MV/cm, rate factor {factor_sheet:.3f}")
print(f"interband tunnelling exponent {zener:.1f}")
print(f"length to gain the well gap {gap_well/force*ANG:.0f} angstrom")
print("all tests passed")
```

Output:

```
mass 0.10 electron masses
well depth 0.200 eV, width 60.0 angstrom
zero-field level -0.152354 eV
k 0.035363, kappa 0.063236 1/angstrom
edge density N^2 0.005200 1/angstrom
limit prefactor 1.11354 eV
limit exponent times field 1.28457 MV/cm
field MV/cm | Er eV | Gamma eV | limit eV | ratio
0.00625 | -0.1523641 | 6.04510e-90 | 6.10498e-90 | 0.99019
0.01250 | -0.1523947 | 2.55590e-45 | 2.60732e-45 | 0.98028
0.02500 | -0.1525171 | 5.17340e-23 | 5.38829e-23 | 0.96012
0.05000 | -0.1530081 | 7.11449e-12 | 7.74602e-12 | 0.91847
0.10000 | -0.1550005 | 2.43368e-06 | 2.93692e-06 | 0.82865
0.20000 | -0.1634488 | 1.13204e-03 | 1.80842e-03 | 0.62598
ratio extrapolated to zero field 1.000107
error ratio on halving field 0.4973
fitted slope / limiting slope 0.999902
Stark shift ratio on doubling field 4.00052
complex scaling at 0.1 MV/cm:
  Er -0.1550005 eV, Gamma 2.43368e-06 eV
  mesh shift, 10 to 14 nodes 9.2e-14 eV
complex scaling at 0.2 MV/cm:
  Er -0.1634488 eV, Gamma 1.13204e-03 eV
  mesh shift, 10 to 14 nodes 5.1e-13 eV
Gamma from flux at 0.2 MV/cm 1.13204e-03 eV
Gamma from time decay, same 1.13204e-03 eV
spectral weight in window 0.99998
operating field 0.10 MV/cm
escape rate 3.6974e+09 1/s
lifetime 0.2705 ns
outer turning point 155.0 angstrom
barrier exponent 2S 9.245
rough gaps 1.5 and 1.8 eV
two-band level -0.15405 eV, 2S 10.123
two-band exponential rate factor 0.416
classical emission over the barrier at 77 K 7.05e+04 1/s
classical emission over the barrier at 300 K 1.25e+11 1/s
rough permittivity 10, hole mass 0.5
hole as bulk-Rydberg level shift 0.0113 eV, rate factor 0.269
sheet density 1e+10 1/cm2
sheet field 0.00181 MV/cm, rate factor 1.252
interband tunnelling exponent 233.8
length to gain the well gap 1500 angstrom
all tests passed
```
